# Why thin nanowires keep thick axial heterostructures coherent: two derivations, part 2

A segment of length $h$ grows on the free top of a long stem of radius $R$. Unstressed, its lattice is larger than that of the stem by the relative misfit $f$. We ask when a misfit dislocation lowers the equilibrium energy. The wire is isotropic with equal moduli in both parts: shear modulus $\mu$, Poisson ratio $\nu$, $M=2\mu(1+\nu)/(1-\nu)$ and $K=\mu/[4\pi(1-\nu)]$. The segment fills $0<z<h$ along the axis $z$; compressive stress is negative.

Cut a thick coherent wire at height $h$ and discard the top. Energy density is nowhere negative and relaxation cannot raise the energy, so the coherent energy $W(h)$ obeys

$$W(h)\le W_\infty=cMf^2R^3\qquad\text{for every }h, \tag{6}$$

with $c=0.2291$ at $\nu=0.3$. A dislocation has Burgers vector length $b$ and core energy $gKb^2$ per unit length. For total line length at least $2R$, the first derivation dropped the elastic energy that remains with the line present:

$$\Delta E(h)\ge E_{\rm core}-W(h)\ge2RgKb^2-cMf^2R^3. \tag{7}$$

Hence

$$R<R_0=\frac bf\sqrt{\frac{2gK}{cM}}\quad\Longrightarrow\quad\text{coherence has the lower energy for every }h. \tag{1}$$

The misfit profile $\chi$ is 1 in the segment and 0 in the stem. A uniform misfit gives no stress, so for a thick segment

$$\chi\to\tfrac12\operatorname{sgn}z=\frac1\pi\int_0^\infty\frac{\sin kz}{k}\,dk. \tag{4}$$

For a misfit $f\cos kz$, the mean hoop stress along a radius is $MfG(\kappa)\cos kz$, with $\kappa=kR$ and

$$G=-1+\frac{(2\nu-1)S+[2(1-\nu)+p](S-1)}{D}
=-1+\frac{(1+p)S-2(1-\nu)-p}{D}. \tag{8}$$

Here $p=\kappa I_0(\kappa)/I_1(\kappa)$, $D=p^2-\kappa^2-2(1-\nu)$ and $S=\int_0^\kappa I_0(s)\,ds/I_1(\kappa)$, with modified Bessel functions $I_0,I_1$.

The second derivation places a straight edge dislocation along the diameter $x=z=0$, with Burgers vector along $x$. For $f>0$ it removes a sheet of thickness $b$ from the segment, on the half-plane $x=0$, $z>0$. The energy change is

$$\Delta E=E_{\rm core}+W_{\rm el}+X. \tag{9}$$

$E_{\rm core}$ is the core energy, $W_{\rm el}$ the line's elastic energy in a wire without misfit, outside a core of radius $b$, and $X$ the cross term between the line's field and the coherent stress.

### The released energy

Let $\sigma_{ij}$ be the coherent stress and $\mathbf u$ the displacement due to the line. Then $X=\int\sigma_{ij}\partial_ju_i\,dV$. The coherent stress is in equilibrium and exerts no traction on the outer surface, so integration by parts leaves the two faces of the cut. The outward normal of the material at $x>0$ is $-\hat{\mathbf x}$, and that of the material at $x<0$ is $+\hat{\mathbf x}$. Hence

$$X=-\int_{x=0,\,z>0}\sigma_{xx}\,[u_x(0^+)-u_x(0^-)]\,dy\,dz .$$

Removing the sheet brings the faces together, so the bracket is $-b$ and

$$X=b\int_{x=0,\,z>0}\sigma_{xx}\,dy\,dz. \tag{10}$$

The integral is the lateral force on the half-plane. It is negative for a compressed segment, which pushes material into the gap and thereby releases energy.

On the plane $x=0$ the stress $\sigma_{xx}$ is the hoop stress. For a thick segment, (4) and (8) give the force per unit height,

$$\int_{-R}^{R}\sigma_{xx}\,dy=\frac{2RMf}{\pi}\int_0^\infty G(kR)\frac{\sin kz}{k}\,dk .$$

Integrate over $z>0$. With a factor $e^{-\epsilon z}$ that is removed at the end, $\int_0^\infty\sin kz\,dz=1/k$. Therefore

$$X=-t\,bMfR^2,\qquad t=-\frac2\pi\int_0^\infty\frac{G(\kappa)}{\kappa^2}\,d\kappa. \tag{11}$$

Near $\kappa=0$ the function $G$ is even and vanishes, because a uniform misfit gives no stress, so the integrand stays finite. At large $\kappa$, $G\to-1$ and the integral converges. Quadrature gives $t=0.191$ at $\nu=0.3$. The release thus scales as $R^2$: a stress of order $Mf$ acts on an area of order $R^2$ through the fixed distance $b$.

### The energy of the line

Close to the line, its field is that of a straight edge dislocation in an infinite medium. Use polar coordinates $\rho,\varphi$ in the $xz$ plane, with $\varphi$ measured from $x$. The stresses

$$\sigma_{\rho\rho}=\sigma_{\varphi\varphi}=-\frac{Q\sin\varphi}{\rho},\qquad
\sigma_{\rho\varphi}=\frac{Q\cos\varphi}{\rho}$$

satisfy equilibrium. To relate $Q$ to $b$, integrate the strains in plane strain. With $a=(1-2\nu)Q/(2\mu)$, both normal strains equal $-a\sin\varphi/\rho$. The radial one gives

$$u_\rho=-a\sin\varphi\ln\rho+w(\varphi).$$

The angular one, $(u_\rho+\partial_\varphi u_\varphi)/\rho$, gives

$$u_\varphi=a\cos\varphi(1-\ln\rho)-\int w\,d\varphi,$$

up to a rigid rotation. The shear relation $\tfrac1\rho\partial_\varphi u_\rho+\partial_\rho u_\varphi-\tfrac{u_\varphi}{\rho}=Q\cos\varphi/(\mu\rho)$ becomes, after the logarithms cancel,

$$w'+\int w\,d\varphi=\left(\frac Q\mu+2a\right)\cos\varphi=\frac{2(1-\nu)Q}{\mu}\cos\varphi .$$

Differentiation gives $w''+w=-2(1-\nu)(Q/\mu)\sin\varphi$, with the particular solution $w=(1-\nu)(Q/\mu)\varphi\cos\varphi$. In one turn $u_\rho$ changes by $2\pi(1-\nu)(Q/\mu)\cos\varphi$ and $u_\varphi$ by $-2\pi(1-\nu)(Q/\mu)\sin\varphi$. Together these form a constant vector along $x$, whose length must be $b$. Thus $|Q|=\mu b/[2\pi(1-\nu)]$. For the sheet removed here $Q$ is negative, but only $Q^2$ enters the energy.

The energy density in plane strain is

$$\frac1{4\mu}\left[\sigma_{\rho\rho}^2+\sigma_{\varphi\varphi}^2+2\sigma_{\rho\varphi}^2-\nu(\sigma_{\rho\rho}+\sigma_{\varphi\varphi})^2\right]
=\frac{Q^2}{2\mu\rho^2}(1-2\nu\sin^2\varphi).$$

Integration over $\varphi$ gives the factor $2\pi(1-\nu)$. Between the radii $\rho_1$ and $\rho_2$, a unit length therefore stores

$$\frac{\pi(1-\nu)Q^2}{\mu}\ln\frac{\rho_2}{\rho_1}=Kb^2\ln\frac{\rho_2}{\rho_1}.$$

This holds from the core out to a small fixed fraction of $R$. Beyond that, all lengths scale with $R$, and the remaining energy is $\mu b^2R$ times a number. For $R\gg b$ the line of length $2R$ then costs

$$E_{\rm core}+W_{\rm el}=2RKb^2\Lambda,\qquad \Lambda=\ln\frac Rb+C+g. \tag{12}$$

The constant $C$ depends on the shape of the wire and on $\nu$. In a three-dimensional finite-element calculation for a thick segment, with the line spread over $\pm0.01R$, the energy outside a tube of radius $0.04R$ was $0.597\,\mu b^2R$. As $2K/\mu=0.227$ at $\nu=0.3$, this gives $C=0.597/0.227-\ln25\simeq-0.59$. Between tubes of $0.04R$ and $0.08R$ the computed energy changed by 97% of the ideal logarithm, which indicates the quality of this estimate. The value has not been extrapolated to a sharp line and a vanishing tube. A change of 0.01 in $C$ would move the threshold radius in the example below by about 0.08 nm.

### The threshold of a thick segment

Equations (9), (11) and (12) give

$$\Delta E=2RKb^2\Lambda-t\,bMfR^2. \tag{13}$$

The cost grows as $R\ln R$ and the release as $R^2$, so a thin wire is coherent. The change vanishes at the radius $R_c$ given by

$$tMfR_c=2Kb\left[\ln\frac{R_c}{b}+C+g\right]. \tag{14}$$

Had we equated the whole coherent energy to the cost of the line, the condition would have been $cMf^2R^2=2Kb^2\Lambda$. Write $\xi=Rf/b$, so that $\ln(R/b)=\ln(1/f)+\ln\xi$. For small $f$, (14) makes $\xi$ grow as $\ln(1/f)$, while the simple balance makes it grow as $\sqrt{\ln(1/f)}$. For small misfit the simple balance therefore falls increasingly below the threshold as the misfit decreases. At large misfit the order can reverse: with $g=0.5$ and $f=0.07$ the simple balance lies about 10% above $R_c$.

### Every segment length

For a finite segment, superpose the coherent field and $\eta$ times the field of the line. The elastic energy $W+\eta X+\eta^2W_{\rm el}$ cannot be negative for any real $\eta$, so its discriminant gives $X^2\le4WW_{\rm el}$. The cutting argument that led to (6) applies to the line's field too, so $W_{\rm el}(h)$ is bounded by its thick-segment value. Hence, for every $h$,

$$|X(h)|\le2bfR^2\sqrt{2cKM\left(\ln\frac Rb+C\right)} .$$

Dropping the positive $W_{\rm el}$ from (9) leaves

$$\Delta E(h)\ge2RgKb^2-2bfR^2\sqrt{2cKM\left(\ln\frac Rb+C\right)}. \tag{15}$$

The first term wins in a thin wire, as long as its range still has $R\gg b$, which (12) requires; in the example below it ends near $10b$, and at $f=0.07$ near $4b$. This proves again that thinness secures coherence at every length, by comparing the release with the cost instead of the two total energies. The bound is cruder than (7) in the example below because it discards the line's own elastic energy.

### A worked example

Take $f=0.02$, $b=0.4$ nm, $\mu=30$ GPa, $\nu=0.3$ and $g=1$. Then $M=111.4$ GPa, $K=3.41$ GPa and $b/f=20$ nm. The bound (1) is

$$R_0=20\ \text{nm}\times\sqrt{\frac{2\times3.41}{0.2291\times111.4}}=10.3\ \text{nm}.$$

Equation (14) gives $R_c\simeq30$ nm. At $R=30.4$ nm, $\Lambda=4.33-0.59+1=4.74$, so the right side is $2\times3.41\times0.4\times4.74=12.9$ GPa nm. The left side is $0.1907\times111.4\times0.02\times30.4=12.9$ GPa nm. The simple balance gives 21.7 nm. The ratio of $R_c$ to that radius is 1.40 here and 1.77 at $f=0.002$ with the other inputs fixed. The cruder bound (15) is positive up to about 4 nm, where $\ln(R/b)+C\simeq1.7$ and $g(b/f)\sqrt{K/(2cM\times1.7)}\simeq4$ nm.

For a thick segment the energies in eV are:

| $R$ (nm) | Coherent | Line | Release | $\Delta E$ |
|---|---:|---:|---:|---:|
| 5 | 8 | 100 | 27 | 73 |
| 20 | 510 | 589 | 424 | 164 |
| 50 | 7968 | 1784 | 2653 | −869 |

At 50 nm the line releases a third of the coherent energy before its own cost is paid, so much strain remains for further dislocations.

For finite segments, the finite-element values of the release and of $C$ give thresholds of 36, 33 and 31 nm at $h/R=0.4$, 0.8 and 3, with $h/R$ held fixed as $R$ varies. At these three ratios a shorter segment tolerates a wider wire. All three are slightly high because the numerical line is spread out, which lowers $t$ by about 0.003 at each ratio (from 0.191 to about 0.188 at the last). With the release of a sharp line and the same values of $C$ they become about 35, 32.5 and 30.4 nm.

### Comparison with real wires

The parameters are rough values for an InGaAs segment on a GaAs wire with a moderate indium content. The threshold corresponds to a diameter of about 60 nm, within the range in which such wires are grown. For pure InAs on GaAs the misfit is roughly 0.07. With the other inputs fixed, $R_0$ scales as $1/f$ and falls to about 3 nm, only about $7b$, where a small-strain continuum description is marginal.

The character of the line can matter more than the other changes tried here. In a (001) interface of a crystal such as GaAs, a 60-degree dislocation has only half its Burgers vector along the misfit direction, which halves the release; in a (111) interface, the common case for such wires, the fraction is 0.87 for a Burgers vector in the interface and 0.29 for an inclined one. Its logarithmic energy is that of an edge line multiplied by $1-\nu/4$. If the core energy is scaled by the same factor and $C$ is kept, $R_c$ rises to about 65 nm for (001), and to about 33 or 127 nm for the two (111) cases. Real crystals are also anisotropic. The radii depend on the moduli only through $M/K$, which is $8\pi(1+\nu)$ in an isotropic solid, so $\mu$ drops out. This assumes equal moduli in both parts. If the segment is softer than the stem by 10%, as for this alloy, or by 36%, as for InAs, then $c$ measured with the $M$ of the segment rises to about 0.241 or 0.283, and with the $K$ of the segment $R_0$ falls by about 3% or 10%. With cubic constants $c_{11},c_{12},c_{44}\simeq109,51,54$ GPa, interpolated to about 28% indium, and an edge Burgers vector along $\langle110\rangle$, $M/K$ is about 29% lower for a (001) interface and about 9% higher for a (111) interface. At fixed $c$, $t$, $C$ and $g$, which anisotropy also changes, $R_c$ becomes about 46 and 27 nm. In the two cases $K$ is about 41% and 31% above 3.41 GPa, so the line energies in eV given here are low for this alloy. A surface stress of 1 N/m strains a wire of radius $R_c$ by about 3% of $f$ along its axis and 0.2% of $f$ laterally, and an expansion difference of $10^{-6}$ per kelvin over 400 K adds 2% of $f$.

A wire wider than $R_c$ need not contain dislocations. The full line costs about 980 eV at $R_c$, against a thermal energy of 0.06 eV at 700 K. The barrier to forming it step by step is not computed here, so $R_c$ is a limit of energetic preference, not a prediction of when defects appear. As a rule of design, $R<R_0$ is the cautious choice, provided that the core energy is known and short lines near the rim can be excluded.

### What each derivation assumes

The first derivation needs a lower limit on the core energy and the fact that elastic energy is not negative. It needs neither the position of the line nor its long-range field, and it covers every segment length and every set of lines of total length at least $2R$ whose cores meet that limit. Isotropy enters through the value of $c$; the cube law and the cutting argument do not depend on it. The price is a bound well below the threshold, and one that is sensitive to the core: $R_0$ runs from 7.3 to 12.7 nm as $g$ runs from 0.5 to 1.5.

The second derivation specifies the defect: one straight edge line across a diameter, in a wire much wider than the core. In return it gives the energy change itself for a thick segment. The core now enters beside a logarithm, so the same range of $g$ moves $R_c$ only from 26 to 34 nm. A line away from the centre obeys the same scaling at a fixed relative position, but with other coefficients, and these have not been computed. Some such line might become favourable at a smaller radius than $R_c$. If its length is less than $2R$, the first derivation does not exclude it either.

Both derivations rest on the same two facts. Relaxation at the side surface confines the strain to a depth of order $R$, and a dislocation has a cost per unit length that does not vanish as the wire becomes thin. The result fails if either fact fails, for instance if a rigid surrounding medium prevents the side surface from relaxing. The energy then grows with $h$ without limit, as $\pi R^2hMf^2$ if the wire can slide along the wall and, for $h\gg R$, about 2.6 times as fast at $\nu=0.3$ if it is bonded to the wall, and no radius secures coherence at every length through (7).
